# Intrinsic Fault Energy of 3C SiC from Polytype Energies: test program

```python
# Result under test: for stacking steps s_i = +1 or -1 between Si-C bilayers and
#   H = N*E0 - sum_i (J1 s_i s_i+1 + J2 s_i s_i+2 + J3 s_i s_i+3),
# the intrinsic fault of 3C costs, per 1x1 cell,
#   E(2H) + 2 E(4H) - 3 E(3C)      (E = energy per bilayer),
# so the 6H energy is not needed.
# J_n: pair coupling at distance n; K: coupling of four consecutive steps,
# entering H as -K s_i s_i+1 s_i+2 s_i+3. Stackings are rings of letters A, B, C.
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

MAX_RANGE = 12
K_COLUMN = MAX_RANGE + 1


def steps_of(letters):
    planes = np.array(["ABC".index(x) for x in letters])
    change = (np.roll(planes, -1) - planes) % 3
    assert np.all(change != 0)          # equal neighbours are forbidden
    return np.where(change == 1, 1, -1)


def energy_coefficients(letters):
    """Coefficients of (E0, J1, ..., J12, K) in the total energy of a ring."""
    s = steps_of(letters)
    pairs = [-np.sum(s * np.roll(s, -n)) for n in range(1, MAX_RANGE + 1)]
    four = -np.sum(s * np.roll(s, -1) * np.roll(s, -2) * np.roll(s, -3))
    return np.array([len(s)] + pairs + [four], dtype=float)


def same_letter_energy(letters, strengths):
    """Energy from planes m spacings apart that carry the same letter."""
    planes = np.array(list(letters))
    return sum(v * np.sum(planes == np.roll(planes, -m))
               for m, v in strengths.items())


def faulted_rings(repeats):
    perfect = "ABC" * repeats
    cut = 3 * (repeats // 2)
    removed = perfect[:cut] + perfect[cut + 1:]
    inserted = perfect[:cut + 1] + "C" + perfect[cut + 1:]
    return removed, inserted


rings = {"3C": "ABC" * 20, "2H": "AB" * 30, "4H": "ABCB" * 15, "6H": "ABCACB" * 10}
bulk = {name: energy_coefficients(r) / len(r) for name, r in rings.items()}
intrinsic_ring, extrinsic_ring = faulted_rings(20)
assert np.sum(steps_of(intrinsic_ring) == -1) == 1
extrinsic_steps = steps_of(extrinsic_ring)
reversed_at = np.flatnonzero(extrinsic_steps == -1)
assert len(reversed_at) == 2 and reversed_at[1] - reversed_at[0] == 1


def excess(ring):
    return energy_coefficients(ring) - len(ring) * bulk["3C"]


intrinsic, extrinsic = excess(intrinsic_ring), excess(extrinsic_ring)
larger_intrinsic, larger_extrinsic = map(excess, faulted_rings(30))
assert np.allclose(intrinsic, larger_intrinsic)     # the fault is isolated
assert np.allclose(extrinsic, larger_extrinsic)

# Bulk energies and fault energies in terms of E0, J1, J2, J3
near = slice(0, 4)
assert np.allclose(bulk["3C"][near], [1, -1, -1, -1])
assert np.allclose(bulk["2H"][near], [1, 1, -1, 1])
assert np.allclose(bulk["4H"][near], [1, 0, 1, 0])
assert np.allclose(bulk["6H"][near], [1, -1 / 3, 1 / 3, 1])
assert np.allclose(intrinsic[near], [0, 4, 4, 4])
assert np.allclose(extrinsic[near], [0, 4, 8, 8])

# Solve for the weights of the three polytypes instead of assuming them
three = np.array([bulk[p][near] for p in ("3C", "2H", "4H")])
weights = np.linalg.lstsq(three.T, intrinsic[near], rcond=None)[0]
assert np.allclose(three.T @ weights, intrinsic[near])
assert np.allclose(weights, [-3, 1, 2])
rank_three = np.linalg.matrix_rank(three)
assert rank_three == 3
for not_fixed in (bulk["6H"], extrinsic):
    assert np.linalg.matrix_rank(np.vstack([three, not_fixed[near]])) == 4
extrinsic_formula = 2 * bulk["4H"] + 3 * bulk["6H"] - 5 * bulk["3C"]
assert np.allclose(extrinsic[near], extrinsic_formula[near])

# What the relation misses when longer pair couplings and K are present
missed = intrinsic - (bulk["2H"] + 2 * bulk["4H"] - 3 * bulk["3C"])
expected = np.zeros(MAX_RANGE + 2)
expected[[4, 8, 12]] = 4
expected[K_COLUMN] = 8
assert np.allclose(missed, expected)
for column in (4, K_COLUMN):            # same in all three: undetectable
    assert np.ptp([bulk[p][column] for p in ("3C", "2H", "4H")]) < 1e-12


# Same test with an energy that contains no step couplings at all
def letter_fault_and_formula(strengths):
    e = {p: same_letter_energy(r, strengths) / len(r) for p, r in rings.items()}
    fault = same_letter_energy(intrinsic_ring, strengths) - len(intrinsic_ring) * e["3C"]
    return fault, e["2H"] + 2 * e["4H"] - 3 * e["3C"]


fault_short, formula_short = letter_fault_and_formula({2: 1.7, 3: -0.6})
assert abs(fault_short) > 0.1 and np.isclose(fault_short, formula_short)
fault_long, formula_long = letter_fault_and_formula({4: 1.0})
assert np.isclose(fault_long - formula_long, -3.0)

# Worked example: round inputs in the rough regime of SiC, meV per bilayer
d2H, d4H = 3.0, -2.0
a_cubic = 0.436e-9                      # m, rough
area = np.sqrt(3) / 4 * a_cubic**2      # 1x1 cell of a (111) bilayer
bilayer = a_cubic / np.sqrt(3)
assert np.isclose(area * bilayer, a_cubic**3 / 4)   # four Si-C pairs per cube
meV = const.e * 1e-3
to_mJ_m2 = meV / area * 1e3
gamma = d2H + 2 * d4H
J13 = d2H / 2
J2 = (d4H - J13) / 2

print("Inputs (round, rough SiC regime)")
print(f"E(2H)-E(3C) = {d2H:.2f} meV per bilayer")
print(f"E(4H)-E(3C) = {d4H:.2f} meV per bilayer")
print(f"cubic lattice constant = {a_cubic*1e9:.3f} nm")
print(f"cell area = {area*1e18:.5f} nm^2")
print("Solved weights of 3C, 2H, 4H =", np.round(weights).astype(int))
print(f"J1+J3 = {J13:.3f} meV;  J2 = {J2:.3f} meV")
print(f"intrinsic fault from formula = {gamma:.3f} meV per cell")
print(f"intrinsic fault, converted = {gamma*to_mJ_m2:.2f} mJ/m^2")

print("Two models with the same 2H, 4H and 3C energies")
intrinsic_values, energies_6H = [], []
for J3 in (-0.5, 0.0):
    couplings = np.zeros(MAX_RANGE + 2)
    couplings[1:4] = J13 - J3, J2, J3
    relative = {p: (bulk[p] - bulk["3C"]) @ couplings for p in bulk}
    assert np.isclose(relative["2H"], d2H) and np.isclose(relative["4H"], d4H)
    direct = intrinsic @ couplings
    assert np.isclose(direct, gamma)
    intrinsic_values.append(direct)
    energies_6H.append(relative["6H"])
    print(f"J3 = {J3:.2f} meV, J1 = {couplings[1]:.2f} meV:")
    print(f"  E(6H)-E(3C) = {relative['6H']:.3f} meV per bilayer")
    print(f"  intrinsic fault, bond sum = {direct:.3f} meV per cell")
    print(f"  extrinsic fault, bond sum = {extrinsic @ couplings:.3f} meV per cell")
assert np.isclose(*intrinsic_values) and abs(np.diff(energies_6H)[0]) > 0.1

# Sizes of neglected effects, from rough assumed magnitudes
J4_size = K_size = 0.1                  # meV
coupling_shift = missed[4] * J4_size + missed[K_COLUMN] * K_size
input_error = 0.1                       # meV per bilayer, each energy
error_shift = np.sum(np.abs(weights)) * input_error

young, poisson, mismatch = 450e9, 0.2, 1e-3
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
# free surface strain z, in units of the in-plane strain
relaxed = minimize_scalar(lambda z: (lame / 2 * (2 + z)**2 + shear * (2 + z**2)) / young)
biaxial = young / (1 - poisson)
assert np.isclose(relaxed.fun * young, biaxial, rtol=1e-6)
strain_shift = 3 * biaxial * mismatch**2 * area * bilayer / meV

polarization, permittivity = 0.01, 10.0     # C/m^2, relative
chi = permittivity - 1
# response p in units of the fixed polarization, energy in units P^2/eps0
screened = minimize_scalar(lambda p: (1 + p)**2 / 2 + p**2 / (2 * chi))
assert np.isclose(screened.fun, 1 / (2 * permittivity), rtol=1e-6)
field_density = polarization**2 / (2 * permittivity * const.epsilon_0)
field_shift = field_density * 2 * bilayer * area / meV

phonon, frequency_shift = 75.0, 1e-3        # meV, relative


def vibrational_energy(quantum, temperature):
    kT = const.k * temperature / meV
    return 6 * (quantum / 2 + kT * np.log1p(-np.exp(-quantum / kT)))


print("Neglected effects on the intrinsic fault (rough sizes)")
print(f"J4 and K of {J4_size:.1f} meV each: up to {coupling_shift:.2f} meV per cell")
print(f"errors of {input_error:.1f} meV in each energy: up to {error_shift:.2f} meV per cell")
print(f"Young modulus {young/1e9:.0f} GPa, Poisson ratio {poisson:.1f}")
print(f"lateral mismatch {mismatch*100:.1f} %: {strain_shift:.2f} meV per cell")
print(f"polarization {polarization*100:.1f} uC/cm2... ".replace(
    f"{polarization*100:.1f}", f"{polarization*1e6/1e4:.1f}").replace("... ", "")
    + f", relative permittivity {permittivity:.0f}")
print(f"depolarizing field, two bilayers: {field_shift:.2f} meV per cell")
print(f"mean phonon energy {phonon:.0f} meV, shift {frequency_shift*100:.1f} % per polytype")
for temperature in (300.0, 1600.0):
    change = (vibrational_energy(phonon * (1 + frequency_shift), temperature)
              - vibrational_energy(phonon, temperature))
    occupation = 1 / np.expm1(phonon * meV / (const.k * temperature))
    derived = 6 * phonon * (occupation + 0.5) * frequency_shift
    assert np.isclose(change, derived, rtol=2e-3)   # second order in the shift
    print(f"vibrations at {temperature:.0f} K: up to {3*change:.2f} meV per cell")
print(f"J4 and K shift / fault energy = {coupling_shift/abs(gamma):.2f}")
print("all good")
```

Running it gives:

```
Inputs (round, rough SiC regime)
E(2H)-E(3C) = 3.00 meV per bilayer
E(4H)-E(3C) = -2.00 meV per bilayer
cubic lattice constant = 0.436 nm
cell area = 0.08231 nm^2
Solved weights of 3C, 2H, 4H = [-3  1  2]
J1+J3 = 1.500 meV;  J2 = -1.750 meV
intrinsic fault from formula = -1.000 meV per cell
intrinsic fault, converted = -1.95 mJ/m^2
Two models with the same 2H, 4H and 3C energies
J3 = -0.50 meV, J1 = 2.00 meV:
  E(6H)-E(3C) = -2.000 meV per bilayer
  intrinsic fault, bond sum = -1.000 meV per cell
  extrinsic fault, bond sum = -10.000 meV per cell
J3 = 0.00 meV, J1 = 1.50 meV:
  E(6H)-E(3C) = -1.333 meV per bilayer
  intrinsic fault, bond sum = -1.000 meV per cell
  extrinsic fault, bond sum = -8.000 meV per cell
Neglected effects on the intrinsic fault (rough sizes)
J4 and K of 0.1 meV each: up to 1.20 meV per cell
errors of 0.1 meV in each energy: up to 0.60 meV per cell
Young modulus 450 GPa, Poisson ratio 0.2
lateral mismatch 0.1 %: 0.22 meV per cell
polarization 1.0 uC/cm2, relative permittivity 10
depolarizing field, two bilayers: 0.15 meV per cell
mean phonon energy 75 meV, shift 0.1 % per polytype
vibrations at 300 K: up to 0.75 meV per cell
vibrations at 1600 K: up to 2.54 meV per cell
J4 and K shift / fault energy = 1.20
all good
```
